# Collimation of fixed-energy electrons by a thick rectangular tunnel barrier: test program

```python
"""
Result under test: electrons of one total energy that tunnel through a thick
rectangular barrier have mean squared transverse wavevector
    <q> = kappa0 / d,      q = kx^2 + ky^2,
weighted by transmitted current, with all incident states equally filled.
kappa0 : decay constant at normal incidence (1/nm);  d : thickness (nm)
sigma  : kappa0/d (1/nm^2);  MU : barrier mass / free-electron mass
C      : 2 m_e/hbar^2 in 1/(eV nm^2), so free electrons have k^2 = C*energy
Heights are measured from the electron energy; electrode energies are
measured from the band bottom of each free-electron electrode.
The independent road is a transfer matrix with psi and psi'/mass continuous.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import digamma, expit

C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18

# Rough typical values: Al / Al2O3 / Al film on n-type Si(001)
MU = 0.4
THICKNESS = 2.0            # nm
BIAS = 1.0                # V
HEIGHT_LEFT = 2.0         # eV, emitter side
HEIGHT_RIGHT = HEIGHT_LEFT - BIAS
HEIGHT = (HEIGHT_LEFT + HEIGHT_RIGHT) / 2
E_EMITTER = 11.7          # eV, Fermi energy of aluminium
E_BASE = E_EMITTER + BIAS
SCHOTTKY = 0.7            # eV
MASS_T, MASS_L = 0.19, 0.92   # silicon valley masses
NONPARABOLIC = 0.5        # 1/eV
SI_LATTICE = 0.543        # nm
VALLEY_POSITION = 0.85    # fraction of 2 pi / lattice constant
EPS_OPTICAL = 3.0
OXIDE_GAP = 6.5           # eV
ROUGHNESS = 0.2           # nm, rms thickness variation
BASE_WIDTH, FREE_PATH = 5.0, 10.0   # nm
BREAKDOWN = 10.0          # MV/cm
NODES, WEIGHTS = np.polynomial.legendre.leggauss(160)


def transmission(q, d, heights, e1, e2):
    """Current transmission through equal slabs of given heights."""
    k1 = np.sqrt(C * e1 - q)
    k2 = np.sqrt(C * e2 - q)
    psi = np.ones_like(q, dtype=complex)
    slope = 1j * k2
    step = d / len(heights)
    for height in heights[::-1]:
        kap = np.sqrt(C * MU * height + q + 0j)
        ch, sh = np.cosh(kap * step), np.sinh(kap * step)
        psi, slope = (ch * psi - MU / kap * sh * slope,
                      ch * slope - kap / MU * sh * psi)
    incident = (psi + slope / (1j * k1)) / 2
    return k2 / k1 / np.abs(incident)**2


def moments(d, heights, e1=E_EMITTER, e2=E_BASE, q_top=None):
    """Integrals over q of T and of q*T, from zero to q_top."""
    if q_top is None:
        q_top = min(C * e1, 240 / d)   # beyond this T is negligible
    t = (NODES + 1) / 2
    q = q_top * t**2
    w = WEIGHTS * q_top * t
    trans = transmission(q, d, heights, e1, e2)
    return np.array([np.sum(w * trans), np.sum(w * q * trans)])


def mean_q(d, heights, e1=E_EMITTER, e2=E_BASE):
    total, first = moments(d, heights, e1, e2)
    return first / total


def tilted(n):
    x = (np.arange(n) + 0.5) / n
    return HEIGHT_LEFT + (HEIGHT_RIGHT - HEIGHT_LEFT) * x


def tilted_with_image(n):
    x = (np.arange(n) + 0.5) / n
    scale = sc.e / (8 * np.pi * sc.epsilon_0 * EPS_OPTICAL
                    * THICKNESS * 1e-9)
    image = -scale * (digamma(1) - (digamma(x) + digamma(1 - x)) / 2)
    return np.maximum(tilted(n) + image, -E_EMITTER)


kappa0 = np.sqrt(C * MU * HEIGHT)
sigma = kappa0 / THICKNESS
flat = np.array([HEIGHT])

# Incident current at fixed energy is uniform in q: count box states
n = np.arange(105) + 0.5
kx, ky, kz = np.meshgrid(n, n, n, indexing="ij")
radius2 = kx**2 + ky**2 + kz**2
shell = (radius2 > 98**2) & (radius2 < 102**2)
sine2 = ((kx**2 + ky**2) / radius2)[shell]
speed = kz[shell]
for cut in (0.1, 0.3, 0.6):
    share = speed[sine2 < cut].sum() / speed.sum()
    assert abs(share - cut) < 0.01
incident_sine2 = np.average(sine2, weights=speed)
assert abs(incident_sine2 - 0.5) < 0.01

# Thick-barrier transmission with unequal electrodes and masses
q_test = np.array([0.0, 1.0, 5.0, 20.0, 100.0])
kap = np.sqrt(kappa0**2 + q_test)
thick = np.exp(-2 * kap * THICKNESS)
for energy in (E_EMITTER, E_BASE):
    v = np.sqrt(C * energy - q_test)
    thick = thick * 4 * v * (kap / MU) / (v**2 + (kap / MU)**2)
full = transmission(q_test, THICKNESS, flat, E_EMITTER, E_BASE)
assert np.allclose(thick, full, rtol=1e-5, atol=0)

# Closed mean for the exponential factor alone
for d in (0.5, 2.0, 8.0):
    def bare(q):
        return np.exp(-2 * d * (np.sqrt(kappa0**2 + q) - kappa0))
    top = 400 / d + 400 / d**2
    brk = [kappa0 / d, 10 * kappa0 / d]
    num = quad(lambda q: q * bare(q), 0, top, points=brk, limit=200)[0]
    den = quad(bare, 0, top, points=brk, limit=200)[0]
    x = 2 * kappa0 * d
    closed = kappa0 / d * (1 + (2 * x + 3) / (x * (x + 1)))
    assert abs(num / den / closed - 1) < 1e-5

# Limiting law and its first correction
slope_b = 0.0
for energy in (E_EMITTER, E_BASE):
    K2 = C * energy
    slope_b += (1 / (2 * kappa0**2) - 1 / (2 * K2)
                - (1 - MU**2) / (MU**2 * K2 + kappa0**2))
coefficient = 1 + slope_b * kappa0**2
ratios = {d: mean_q(d, flat) * d / kappa0
          for d in (1.0, 2.0, 4.0, 8.0, 16.0, 32.0)}
measured = {d: (r - 1) * kappa0 * d for d, r in ratios.items()}
extrapolated = 2 * measured[32.0] - measured[16.0]
assert abs(ratios[32.0] - 1) < 0.02
assert abs(extrapolated / coefficient - 1) < 0.02

# Exponential distribution, including its tail
for multiple in (0.5, 1.0, 2.0):
    part = moments(32.0, flat, q_top=multiple * kappa0 / 32.0)[0]
    part /= moments(32.0, flat)[0]
    assert abs(part - (1 - np.exp(-multiple))) < 0.01

# A vanishing barrier does not collimate
thin_ratio = mean_q(0.001, flat, E_EMITTER, E_EMITTER) / (C * E_EMITTER)
assert abs(thin_ratio - 0.5) < 0.01

# Slowly varying barrier: sigma = 1 / integral dz/kappa0(z)
inverse_mean = quad(lambda x: 1 / np.sqrt(
    C * MU * (HEIGHT_LEFT + (HEIGHT_RIGHT - HEIGHT_LEFT) * x)), 0, 1)[0]
deviation = [abs(mean_q(d, tilted(400)) * d * inverse_mean - 1)
             for d in (20.0, 40.0)]
assert deviation[1] < 0.02 and deviation[1] < 0.6 * deviation[0]

# Worked example
q_full = mean_q(THICKNESS, flat)
q_first = sigma * (1 + coefficient / (kappa0 * THICKNESS))
K2_base = C * E_BASE
angle_law = np.degrees(np.arcsin(np.sqrt(sigma / K2_base)))
angle_full = np.degrees(np.arcsin(np.sqrt(q_full / K2_base)))
excess = BIAS - SCHOTTKY
q_accept = C * MASS_T * excess
total = moments(THICKNESS, flat)[0]
accept_law = 1 - np.exp(-q_accept / sigma)
accept_full = moments(THICKNESS, flat, q_top=q_accept)[0] / total
accept_random = q_accept / K2_base
assert accept_full > 10 * accept_random

# Sizes of neglected effects
q_tilt = mean_q(THICKNESS, tilted(400))
q_high = mean_q(THICKNESS, np.array([HEIGHT_LEFT]))
assert abs(q_tilt / q_full - 1) < abs(q_tilt / q_high - 1)
q_image = mean_q(THICKNESS, tilted_with_image(800))
assert abs(mean_q(THICKNESS, tilted_with_image(400)) / q_image - 1) < 0.01


def energy_average(temperature):
    """Mean q and accepted share over the emitter's filled states."""
    top = 0.4 if temperature > 0 else 0.0
    energies = -BIAS + (top + BIAS) * (NODES + 1) / 2
    sums, accepted = np.zeros(2), 0.0
    for e, w in zip(energies, WEIGHTS):
        if temperature > 0:
            w = w * expit(-e * sc.e / (sc.k * temperature))
        args = (THICKNESS, np.array([HEIGHT - e]),
                E_EMITTER + e, E_BASE + e)
        sums += w * moments(*args)
        if excess + e > 0:
            limit = C * MASS_T * (excess + e)
            accepted += w * moments(*args, q_top=limit)[0]
    return sums[1] / sums[0], accepted / sums[0]


q_cold, accept_cold = energy_average(0)
q_warm, accept_warm = energy_average(300)
gh_x, gh_w = np.polynomial.hermite.hermgauss(9)
rough = sum(w * moments(THICKNESS + np.sqrt(2) * ROUGHNESS * x, flat)
            for x, w in zip(gh_x, gh_w))
q_rough = rough[1] / rough[0]
two_band = np.sqrt(1 - HEIGHT / OXIDE_GAP) - 1
q_nonpar = q_accept * (1 + NONPARABOLIC * excess)
accept_nonpar = moments(THICKNESS, flat, q_top=q_nonpar)[0] / total
k_side = (VALLEY_POSITION * 2 * np.pi / SI_LATTICE
          - np.sqrt(C * MASS_L * excess))
side = transmission(np.array([0.0, k_side**2]), THICKNESS, flat,
                    E_EMITTER, E_BASE)
unscattered = np.exp(-BASE_WIDTH / FREE_PATH)
field = BIAS / (THICKNESS * 1e-7) / 1e6


def percent(value, reference):
    return 100 * (value / reference - 1)


print(f"oxide thickness: {THICKNESS:.1f} nm")
print(f"bias: {BIAS:.1f} V")
print(f"barrier, emitter side: {HEIGHT_LEFT:.1f} eV")
print(f"barrier, base side: {HEIGHT_RIGHT:.1f} eV")
print(f"model barrier height: {HEIGHT:.1f} eV")
print(f"oxide mass / electron mass: {MU:.2f}")
print(f"emitter Fermi energy: {E_EMITTER:.1f} eV")
print(f"electron energy in base: {E_BASE:.1f} eV")
print(f"2m/hbar^2: {C:.3f} 1/(eV nm^2)")
print(f"kappa0: {kappa0:.3f} 1/nm")
print(f"kappa0*d: {kappa0 * THICKNESS:.2f}")
print(f"emitter K^2: {C * E_EMITTER:.1f} 1/nm^2")
print(f"base K^2: {K2_base:.1f} 1/nm^2")
print(f"<k^2>, law: {sigma:.3f} 1/nm^2")
print(f"<k^2>, first correction: {q_first:.3f} 1/nm^2")
print(f"<k^2>, transfer matrix: {q_full:.3f} 1/nm^2")
print(f"interface slope b: {slope_b:.4f} nm^2")
print(f"correction coefficient, formula: {coefficient:.3f}")
print(f"correction coefficient, numerical: {extrapolated:.3f}")
for d, ratio in ratios.items():
    print(f"d = {d:.0f} nm: <k^2>/(kappa0/d) = {ratio:.4f}")
print(f"vanishing barrier <k^2>/K^2: {thin_ratio:.3f}")
print(f"rms-sine angle in base, law: {angle_law:.2f} deg")
print(f"rms-sine angle in base, matrix: {angle_full:.2f} deg")
print(f"Schottky barrier: {SCHOTTKY:.1f} eV")
print(f"energy above Schottky barrier: {excess:.1f} eV")
print(f"silicon transverse mass: {MASS_T:.2f}")
print(f"limit on k^2 for silicon's normal valleys: {q_accept:.3f} 1/nm^2")
print(f"accepted share, law: {100 * accept_law:.1f} %")
print(f"accepted share, matrix: {100 * accept_full:.1f} %")
print(f"random flux, share accepted by the two normal valleys alone: {100 * accept_random:.2f} %")
print(f"tilt changes <k^2>: {percent(q_tilt, q_full):+.1f} %")
print(f"optical permittivity of oxide: {EPS_OPTICAL:.1f}")
print(f"tilt+image (cut off at emitter band bottom) change <k^2>: {percent(q_image, q_full):+.1f} %")
print(f"energy spread, 0 K, <k^2>: {percent(q_cold, q_full):+.1f} %")
print(f"energy spread, 300 K, <k^2>: {percent(q_warm, q_full):+.1f} %")
print(f"accepted share, spread 0 K: {100 * accept_cold:.1f} %")
print(f"accepted share, spread 300 K: {100 * accept_warm:.1f} %")
print(f"rms oxide roughness: {ROUGHNESS:.1f} nm")
print(f"roughness changes <k^2>: {percent(q_rough, q_full):+.1f} %")
print(f"oxide gap: {OXIDE_GAP:.1f} eV")
print(f"two-band decay changes kappa0/d: {100 * two_band:+.1f} %")
print(f"nonparabolicity: {NONPARABOLIC:.1f} 1/eV")
print(f"accepted share, nonparabolic: {100 * accept_nonpar:.1f} %")
print(f"nearest off-normal valley edge: {k_side:.2f} 1/nm")
print(f"T there / T at k=0: {side[1] / side[0]:.1e}")
print(f"base width: {BASE_WIDTH:.0f} nm")
print(f"mean free path in base: {FREE_PATH:.0f} nm")
print(f"unscattered share in base: {100 * unscattered:.0f} %")
print(f"oxide field: {field:.1f} MV/cm")
print(f"rough breakdown field: {BREAKDOWN:.0f} MV/cm")
assert field < BREAKDOWN
print("done: every assertion held")
```

Output:

```
oxide thickness: 2.0 nm
bias: 1.0 V
barrier, emitter side: 2.0 eV
barrier, base side: 1.0 eV
model barrier height: 1.5 eV
oxide mass / electron mass: 0.40
emitter Fermi energy: 11.7 eV
electron energy in base: 12.7 eV
2m/hbar^2: 26.247 1/(eV nm^2)
kappa0: 3.968 1/nm
kappa0*d: 7.94
emitter K^2: 307.1 1/nm^2
base K^2: 333.3 1/nm^2
<k^2>, law: 1.984 1/nm^2
<k^2>, first correction: 2.373 1/nm^2
<k^2>, transfer matrix: 2.375 1/nm^2
interface slope b: 0.0353 nm^2
correction coefficient, formula: 1.555
correction coefficient, numerical: 1.556
d = 1 nm: <k^2>/(kappa0/d) = 1.3801
d = 2 nm: <k^2>/(kappa0/d) = 1.1970
d = 4 nm: <k^2>/(kappa0/d) = 1.0988
d = 8 nm: <k^2>/(kappa0/d) = 1.0493
d = 16 nm: <k^2>/(kappa0/d) = 1.0246
d = 32 nm: <k^2>/(kappa0/d) = 1.0123
vanishing barrier <k^2>/K^2: 0.499
rms-sine angle in base, law: 4.42 deg
rms-sine angle in base, matrix: 4.84 deg
Schottky barrier: 0.7 eV
energy above Schottky barrier: 0.3 eV
silicon transverse mass: 0.19
limit on k^2 for silicon's normal valleys: 1.496 1/nm^2
accepted share, law: 53.0 %
accepted share, matrix: 47.9 %
random flux, share accepted by the two normal valleys alone: 0.45 %
tilt changes <k^2>: -0.3 %
optical permittivity of oxide: 3.0
tilt+image (cut off at emitter band bottom) change <k^2>: -1.6 %
energy spread, 0 K, <k^2>: +5.0 %
energy spread, 300 K, <k^2>: +4.7 %
accepted share, spread 0 K: 23.0 %
accepted share, spread 300 K: 24.1 %
rms oxide roughness: 0.2 nm
roughness changes <k^2>: +27.6 %
oxide gap: 6.5 eV
two-band decay changes kappa0/d: -12.3 %
nonparabolicity: 0.5 1/eV
accepted share, nonparabolic: 52.7 %
nearest off-normal valley edge: 7.14 1/nm
T there / T at k=0: 6.6e-08
base width: 5 nm
mean free path in base: 10 nm
unscattered share in base: 61 %
oxide field: 5.0 MV/cm
rough breakdown field: 10 MV/cm
done: every assertion held
```
